# How do I get the oxygen-vacancy energetics of a p+ poly-Si/ZrO2 gate from flat-band voltages?

**Question.** I have capacitors with a p+ poly-Si gate on ZrO2 over an n-type Si substrate. During annealing, oxygen moves from the oxide into the gate silicon. For each anneal I have the areal density $N$ of transferred oxygen and the flat-band voltage $V$, gate relative to substrate, at 300 K. The numbers are made up for this exercise and rounded as data are:

| $N$ (cm⁻²) | $V$ (V) |
|---|---|
| 1.0 × 10¹³ | 0.78 |
| 2.0 × 10¹³ | 0.62 |
| 3.0 × 10¹³ | 0.49 |
| 4.0 × 10¹³ | 0.34 |
| longer anneals, $N$ not measured | 0.15 (constant) |

Each voltage has a standard error of 0.01 V, and the scale of $N$ has a common error of 5 %. The substrate Fermi level lies $\xi$ = 0.20 ± 0.02 eV below the conduction-band edge. A defect calculation, also made up, puts the vacancy level $E_V$ at 0.45 ± 0.08 eV above that edge.

Why does the voltage stop moving? What do the data say about the cost $G_0$ of a neutral vacancy, the depth of the vacancies and their final density? How large are the errors?

---

**Answer.** The voltage stops when forming another vacancy no longer lowers the free energy. The plateau fixes $E_V-G_0/2$; your separate value of $E_V$ then gives $G_0$. The slope before the plateau gives the depth.

## Conventions and premises

Energies are electron energies, measured upward from the substrate conduction-band edge, and $e>0$. $G_0$ is the free energy for moving one oxygen from the oxide to Si and leaving a neutral vacancy. $E_V$ is the mean energy per electron released when that vacancy becomes doubly positive, lattice relaxation included.

The model has these premises:

- Every transferred oxygen leaves one doubly positive vacancy, and its two electrons go to the gate.
- The vacancies form a sheet at depth $d$ below the gate, and the electrons form a sheet at the gate face. The gate bands behind it are flat.
- The oxide beyond the vacancies has no field, both during the anneal and at flat band.
- $G_0$ and $E_V$ do not depend on $N$ or temperature, and configurational entropy is left out.
- $N$ and the gate Fermi level, on the energy scale above, are the same at the end of the anneal and in the flat-band measurement at 300 K. The level before any transfer is likewise the same at both temperatures.
- The plateau is equilibrium, not a kinetic stop.

## Why the level is pinned

Two electrons falling from $E_V$ to the gate Fermi level $E_F$ release $2(E_V-E_F)$, so one more vacancy costs

$$G(E_F)=G_0-2(E_V-E_F).$$

Let $E_{F0}$ be the gate level before any transfer. The two sheets carry $\pm 2eN$ per area, and the field energy between them is $(2eN)^2d/(2\varepsilon)$. The free energy per area is therefore

$$U(N)=N\,[G_0-2(E_V-E_{F0})]+\frac{2e^2N^2d}{\varepsilon}.$$

Its derivative is $G(E_F)$ with

$$E_F=E_{F0}+\frac{2e^2Nd}{\varepsilon}.$$

The dipole, positive on the oxide side, thus raises the gate level relative to the oxide. Since $U''>0$, the minimum lies at $G=0$ if $E_{F0}$ starts below

$$E_p=E_V-\frac{G_0}{2}.$$

The level then ends at $E_p$. With the other interface dipoles fixed, a different vacuum work function changes $E_{F0}$ and hence the final $N$, but not $E_p$. If $E_{F0}\ge E_p$, the minimum is at $N=0$ and no pinning occurs.

## Step 1: the plateau

At flat band the gate voltage sets the difference between the two Fermi levels:

$$E_F=-\xi-eV.$$

The plateau voltage $V_p$ gives $E_p$ = -0.35 eV. This number alone cannot separate the two energies: replacing $E_V$ by $E_V+\delta$ and $G_0$ by $G_0+2\delta$ leaves $E_p$ unchanged. Your calculated $E_V$ removes the ambiguity:

$$G_0=2(E_V-E_p)=2(E_V+\xi+eV_p),$$

which is 1.60 eV. It is positive, so neutral vacancies do not form in this model; the electron transfer pays for the charged ones.

## Step 2: the slope

For the starting level, take the gate Fermi level at the silicon valence-band edge, and let the gate and substrate bands line up before oxygen moves. Then $E_{F0}=-E_g$, with $E_g$ = 1.12 eV at 300 K (compiled value, Wing 2021). The starting voltage is

$$V_0=\frac{E_g-\xi}{e},$$

or 0.92 V. Before the plateau,

$$V=V_0-sN,\qquad s=\frac{2ed}{\varepsilon}.$$

Least squares with $V_0$ held fixed gives

$$s=\frac{\sum_i N_i(V_0-V_i)}{\sum_i N_i^2},$$

that is, 1.45 × 10⁻¹⁴ V cm². With one fitted parameter and four points, the residual standard deviation is 0.0071 V, below the stated reading error.

To turn the slope into a depth, I use an assumed relative permittivity of 25 for the oxide. Then $d=\varepsilon s/(2e)$ is 1.00 nm. This depth belongs to the model and scales with the assumed permittivity.

The final density needs no permittivity:

$$N_p=\frac{V_0-V_p}{s}.$$

It is 5.31 × 10¹³ cm⁻², above your last measured density, so the four points do belong to the approach to the plateau.

## Step 3: carry the errors through

Treat the errors of $\xi$, $E_V$, the voltages and the density scale as independent, and work to first order. For the two energies,

$$\sigma_{E_p}^2=\sigma_\xi^2+e^2\sigma_V^2,$$

$$\sigma_{G_0}^2=4\left(\sigma_{E_V}^2+\sigma_\xi^2+e^2\sigma_V^2\right).$$

The error in $E_V$ supplies most of the variance of $G_0$. A better flat-band measurement alone therefore cannot remove most of it.

For the slope, an error in $\xi$ shifts $V_0$ for all points together. Write $A=\sum N_i/\sum N_i^2$ and $\sigma_0=\sigma_\xi/e$. Then

$$\sigma_s^2=A^2\sigma_0^2+\frac{\sigma_V^2}{\sum N_i^2}.$$

The same $V_0$ appears in both numerator and denominator of $N_p$, so those errors must be combined before squaring. Differentiation gives

$$\delta N_p=\frac1s\left[(1-AN_p)\,\delta V_0-\delta V_p+N_p\frac{\sum N_i\,\delta V_i}{\sum N_i^2}\right],$$

and hence the voltage part

$$\sigma_{N_p}^2=\frac1{s^2}\left[(1-AN_p)^2\sigma_0^2+\sigma_V^2\left(1+\frac{N_p^2}{\sum N_i^2}\right)\right].$$

Treating $V_0-V_p$ and $s$ as independent would give a larger error here. Finally, if all densities are multiplied by $1+f$, $d$ is divided by that factor and $N_p$ is multiplied by it. The relative scale error is therefore added in quadrature to both.

## Result

| Quantity | Value | Standard error |
|---|---|---|
| $E_p$ (eV) | -0.35 | 0.02 |
| $G_0$ (eV) | 1.60 | 0.17 |
| $d$ (nm), permittivity fixed | 1.00 | 0.07 |
| $N_p$ (cm⁻²) | 5.3 × 10¹³ | 3.0 × 10¹² |

One useful quantity does not need $E_V$ at all. Combining $G(E_F)$ with $E_p$ gives the free energy of the next vacancy at any stage:

$$G=2(E_F-E_p)=-2e(V-V_p).$$

At the start this is -1.54 ± 0.04 eV. At your fourth point it is -0.38 ± 0.03 eV, where $\xi$ has cancelled and the error is $2\sqrt2\,e\sigma_V$. The flat-band data thus determine the remaining drive for oxygen transfer more tightly than they determine $G_0$.